\section*{Path-length variance of an ion losing energy in small independent steps, part 2}

An ion of initial energy $E_0$ slows down in a uniform target with $N$ atoms per unit volume. We want the variance of its path length, measured along the trajectory. Units are SI.

At energy $E$, independent losses $T$ have cross section $d\sigma$, with moments $S=\int T\,d\sigma$, $W=\int T^2d\sigma$ and $K=\int T^3d\sigma$. The remaining path has mean $R(E)$, mean square $M(E)$ and variance $V(E)=M-R^2$. With $\Delta R=R(E)-R(E-T)$, the full equations, which do not assume small losses, are
\begin{align}
N\int d\sigma\,\Delta R&=1,\label{two-mean}\\
N\int d\sigma\,[V(E)-V(E-T)]&=N\int d\sigma\,(\Delta R)^2.\label{two-var}
\end{align}
Expanded in small losses, with a prime for $d/dE$, they become
\begin{align}
NSR'-\tfrac12NWR''+\dots&=1,\label{expR}\\
NSV'-\tfrac12NWV''+\dots&=NWR'^2-NKR'R''+\dots\label{expV}
\end{align}
The leading terms give the small-loss formula:
\begin{equation}
R=\int_0^{E_0}\frac{dE}{NS},\qquad
V=\int_0^{E_0}\frac{NW}{(NS)^3}\,dE .
\label{two-main}
\end{equation}

To test it, we take a model law for elastic collisions of an ion of mass $M_1$ with atoms of mass $M_2$ at rest: $d\sigma=C\,E^{-1/2}\,T^{-3/2}\,dT$ for $0<T<\gamma E$, where $\gamma=4M_1M_2/(M_1+M_2)^2$. Its stopping cross section $S_n=2C\sqrt\gamma$ (nuclear stopping) does not depend on energy. With $T=\gamma Es^2$ and $0<s<1$,
\begin{equation}
d\sigma=\frac{S_n}{\gamma E}\frac{ds}{s^2},\qquad
W=\frac{S_n}{\gamma E}\,\gamma^2E^2\int_0^1s^2ds=\frac{\gamma S_nE}{3}.
\label{reducedlaw}
\end{equation}

The computed values at the end also include a separate fixed-quantum test. There each of 400 events removes $q=5\times10^{-17}$~J, with cross section $\sigma=\sigma_0(1+E/E_0)$ and $\sigma_0=2\times10^{-20}\ \mathrm{m^2}$. Randomly drawn free flights are compared with $V\simeq\int_0^{E_0}dE/(qN^2\sigma^2)$.

\subsection{The formula against the full solution}

With $S=S_n$ constant, the small-loss results in Eq.~\eqref{two-main} are
\begin{equation}
R=\frac{E_0}{NS_n},\qquad
V=\frac{1}{N^2S_n^3}\int_0^{E_0}\frac{\gamma S_nE}{3}\,dE=\frac{\gamma E_0^2}{6N^2S_n^2},
\end{equation}
and hence $V/R^2=\gamma/6$.

For the full equations, note from Eq.~\eqref{reducedlaw} that the distribution of the fractional loss $T/E=\gamma s^2$ is the same at every energy, while the rate of events is proportional to $1/E$. All lengths in the slowing down therefore scale with the initial energy, which means $R\propto E$ and $V\propto E^2$. With $R=rE$, Eq.~\eqref{two-mean} reads $NrS_n=1$, so the mean path is $E/(NS_n)$, as in the small-loss result. With $V=vE^2$,
\begin{equation}
V(E)-V(E-T)=v\,[E^2-(E-T)^2]=v\,(2ET-T^2).
\end{equation}
Since $\Delta R=T/(NS_n)$, Eq.~\eqref{two-var} becomes
\begin{equation}
v\,(2ES_n-W)=\frac{W}{N^2S_n^2}.
\end{equation}
Inserting $W=\gamma S_nE/3$ and dividing by $S_nE$ gives
\begin{equation}
v\left(2-\frac\gamma3\right)=\frac{\gamma}{3N^2S_n^2},\qquad
\frac{V}{R^2}=\frac{\gamma}{6-\gamma}.
\label{solv}
\end{equation}
For $\gamma\to0$ this tends to $\gamma/6$, as it must. The ratio of the full variance to the small-loss variance is $1/(1-\gamma/6)$. Even for equal masses, $\gamma=1$, where a single collision can remove all the energy, the full value is $1/5$ and the small-loss value $1/6$.

The first correction can also be obtained from the expanded variance equation. Here $R''=0$, so the term with $K$ vanishes and
\begin{equation}
NS_nV'=\frac{NW}{(NS_n)^2}+\frac12NWV''+\dots
\end{equation}
The leading solution is $V_0'=W/(N^2S_n^3)=\gamma E/(3N^2S_n^2)$, with $V_0''=V_0'/E$. Using it in the last term gives the correction
\begin{equation}
V_1'=\frac{W}{2S_n}V_0''=\frac{\gamma E}{6}\,\frac{V_0'}{E}=\frac\gamma6\,V_0' ,
\end{equation}
which is the first term of $1/(1-\gamma/6)-1$. In this model $W/(S_nE)=\gamma/3$ at all energies. The ratio does not become small or large as the ion slows down, and it is $\gamma$, not a high initial energy, that makes the formula accurate.

\subsection{Adding a continuous electronic drag}

An ion also loses energy to the electrons of the target. Represent this by quanta $q$ with cross section $S_e(E)/q$, and let $q\to0$ at fixed $S_e$. The first moment stays equal to $S_e$, while the second moment $qS_e$ vanishes. On the left of Eqs.~\eqref{two-mean} and \eqref{two-var} the quanta contribute
\begin{equation}
N\frac{S_e}{q}\,[R(E)-R(E-q)]\to NS_eR',\qquad
N\frac{S_e}{q}\,[V(E)-V(E-q)]\to NS_eV'.
\end{equation}
On the right of Eq.~\eqref{two-var} they contribute $NqS_eR'^2$, which tends to zero. In the small-loss formula, the drag thus adds $S_e$ to $S$ and leaves $W$ unchanged. Real electronic losses have a finite second moment $W_e$, which would add the positive amount $NW_e/(NS)^3$ to the integrand. That contribution is left out below, so to leading order the computed spread is too small for this reason.

Take $S_e$ proportional to $\sqrt E$ and define
\begin{equation}
\kappa=\frac{S_e(E_0)}{S_n},\qquad y=\sqrt{E/E_0},\qquad S=S_n(1+\kappa y),\qquad L=\frac{E_0}{NS_n}.
\end{equation}
From $E=E_0y^2$ follows $dE=2E_0y\,dy$. The mean path is
\begin{equation}
R=2L\int_0^1\frac{y\,dy}{1+\kappa y}
=\frac{2L}{\kappa}\int_0^1\left(1-\frac1{1+\kappa y}\right)dy
=2L\left[\frac1\kappa-\frac{\ln(1+\kappa)}{\kappa^2}\right].
\label{Rk}
\end{equation}
For the variance,
\begin{equation}
V=\frac{1}{N^2}\int_0^{E_0}\frac{\gamma S_nE}{3S_n^3(1+\kappa y)^3}\,dE
=\frac{\gamma L^2}{3}\,J,\qquad
J=\int_0^1\frac{2y^3\,dy}{(1+\kappa y)^3}.
\end{equation}
Put $u=1+\kappa y$, so that $y=(u-1)/\kappa$ and $dy=du/\kappa$. Expanding the cube,
\begin{equation}
J=\frac2{\kappa^4}\int_1^{1+\kappa}\left(1-\frac3u+\frac3{u^2}-\frac1{u^3}\right)du
=\frac2{\kappa^4}\left[u-3\ln u-\frac3u+\frac1{2u^2}\right]_1^{1+\kappa}.
\label{Jk}
\end{equation}

Two limits check these expressions. For $\kappa\to0$ the integral defining $J$ is $1/2$ and $R=L$, which returns $V/R^2=\gamma/6$. For $\kappa\to\infty$ the integrals tend to $R\simeq2L/\kappa$ and $J\simeq2/\kappa^3$, so
\begin{equation}
\frac{V}{R^2}\simeq\frac\gamma3\,\frac2{\kappa^3}\,\frac{\kappa^2}{4}=\frac{\gamma}{6\kappa}.
\end{equation}
A strong drag without fluctuations of its own makes the relative spread small.

\subsection{Worked example}

The parameters are round model values and describe no particular material. The mass ratio is $M_1/M_2=10$, so $\gamma=40/121=0.3306$. The density is $N=5\times10^{28}\ \mathrm{m^{-3}}$ and the initial energy $E_0=2\times10^{-14}$~J, about 125~keV. The stopping cross sections are $S_n=10^{-36}\ \mathrm{J\,m^2}$ and $S_e(E_0)=5\times10^{-37}\ \mathrm{J\,m^2}$, so $\kappa=0.5$.

At the initial energy, $NS=5\times10^{28}\times1.5\times10^{-36}=7.5\times10^{-8}$~J/m. The second moment is
\begin{equation}
W=\frac{0.3306}{3}\times10^{-36}\times2\times10^{-14}=2.204\times10^{-51}\ \mathrm{J^2\,m^2},
\end{equation}
so that $NW=1.102\times10^{-22}\ \mathrm{J^2/m}$. The integrand at $E_0$ is
\begin{equation}
\frac{NW}{(NS)^3}=\frac{1.102\times10^{-22}}{(7.5\times10^{-8})^3}=0.261\ \mathrm{m^2/J}.
\end{equation}
One expansion parameter, $W/(SE_0)$, is 0.073. The drag makes $R''$ nonzero, so the term with $K$ also enters. Equation~\eqref{reducedlaw} gives $K=\gamma^2S_nE^2/5$ and hence $K/(WE)=3\gamma/5=0.198$, which the drag does not reduce. For strong drag $R''/R'\to-1/(2E)$, and the term with $K$ tends to $3\gamma/10$ of the leading term while $W/(SE_0)$ tends to zero. A small $W/(SE_0)$ alone therefore does not make the formula accurate.

The unit of length is $L=2\times10^{-14}/(5\times10^{28}\times10^{-36})=4\times10^{-7}$~m. Equation~\eqref{Rk} gives
\begin{equation}
R=8\times10^{-7}\,(2-4\ln1.5)\ \mathrm m=3.025\times10^{-7}\ \mathrm m .
\end{equation}
In Eq.~\eqref{Jk} the bracket is $-1.494173$ at $u=1.5$ and $-1.5$ at $u=1$. Their difference is $0.005827$, and the prefactor is $2/0.5^4=32$, so $J=0.1865$. Then
\begin{equation}
V=\frac{0.3306}{3}\,(4\times10^{-7})^2\times0.1865\ \mathrm{m^2}=3.29\times10^{-15}\ \mathrm{m^2}.
\end{equation}
The standard deviation is $5.73\times10^{-8}$~m. In nanometres, the mean path is about 303 and the standard deviation about 57, or 19\% of the mean. At twice the density and the same cross sections both lengths would be halved.

About 32\% of the variance is produced while the ion has less than half its initial energy. Without drag the integrand would be proportional to $E$, and the share below $E_0/2$ would be $(1/2)^2=25\%$. The drag multiplies the integrand by $(1+\kappa y)^{-3}$, which decreases with energy, so it shifts weight to the lower half and raises that share.

\subsection{How good the small-loss values are}

With drag included, the full equations can be solved numerically, with polynomials in $y$ as approximations to $R$ and $M$. From Eq.~\eqref{reducedlaw} and $E-T=E(1-\gamma s^2)$, the collisions act on a power of $y$ as
\begin{equation}
N\int d\sigma\,[y^p-y^p(1-\gamma s^2)^{p/2}]=\frac{b_p}{L}\,y^{p-2},\qquad
b_p=\frac1\gamma\int_0^1\frac{1-(1-\gamma s^2)^{p/2}}{s^2}\,ds ,
\end{equation}
where $NS_n/E=1/(Ly^2)$ was used. For the drag, $dy^p/dE=p\,y^{p-2}/(2E_0)$ gives
\begin{equation}
NS_e\frac{dy^p}{dE}=\frac{\kappa p}{2L}\,y^{p-1}.
\end{equation}
Each power thus maps onto two others. The sum of the two actions on $R$ must equal 1, and on $M$ it must equal $2R$. No finite polynomial does this exactly, because the drag acting on its highest power leaves a term that nothing cancels. The powers $y^2$ to $y^{12}$ are therefore used for $R$ and $y^4$ to $y^{14}$ for $M$, and their coefficients are chosen by least squares so that the equations hold as closely as possible at 40 values of $y$ between 0 and 1. Then $V=M-R^2$ is obtained without using the small-loss formula. As $\gamma\to0$, $b_p\to p/2$ and the operator becomes $NS\,d/dE$, the leading-order one.

For the example this gives a mean path of $3.010\times10^{-7}$~m and a standard deviation of $5.86\times10^{-8}$~m. Relative to the small-loss values, the mean is 0.5\% lower and the variance 4.4\% higher. The sign of the first change follows from the expanded mean equation, $NSR'=1+\frac12NWR''$. Since $S$ increases with energy, $R'=1/(NS)$ decreases, $R''$ is negative, and the correction shortens the path.

The error should be proportional to $\gamma$ when $\gamma$ is small, because $W$ is proportional to $\gamma$ and $K$ to $\gamma^2$, so each first correction carries one more power of $\gamma$ than the term it corrects. At fixed $\kappa=0.5$, the excess of the full variance over the small-loss value, relative to the latter, is 2.0\%, 0.99\%, 0.49\% and 0.24\% for $\gamma=0.16$, 0.08, 0.04 and 0.02. It halves with $\gamma$ to within a few per cent of itself.

The moment equations were tested in turn by following 100\,000 ions from event to event, with the softest collisions treated as part of the drag. The ratio of the simulated variance to that of the moment equations is 0.999, with a standard error of 0.004. The simulation therefore resolves the 4.4\% difference from the small-loss formula and agrees with the full equations. The numerical output below lists these comparisons.

\subsection{What the result does not cover}

The variance found here refers to length along the trajectory. The depth at which an ion stops also depends on its deflections, and its spread needs the angular distribution of the collisions. The derivation also assumes that each event is independent of the previous ones. In a crystal, an ion guided between rows of atoms meets correlated collisions, and the probability $N\,d\sigma\,dx$ no longer applies.

If the density varies along the path, lengths cannot be scaled by a single $N$. The number of atoms per unit area passed by the ion, $\nu=\int N\,dx$, still obeys the same equations with $N$ replaced by one, because the probability of an event is $d\sigma\,d\nu$. To leading order its variance is $\int_0^{E_0}W/S^3\,dE$, and the conversion to a length then requires the density profile.

Finally, two moments of the path do not fix the shape of its distribution. Nothing above requires that shape to be Gaussian, and the standard deviation by itself sets only an upper bound on the probability of paths far from the mean, not its value.

\section*{Computed values}
\begin{verbatim}
WORKED EXAMPLE: INPUTS
mass ratio M1/M2 = 10
gamma = 0.3306
N = 5.000e+28 m^-3
E0 = 2.000e-14 J = 124.8 keV
nuclear S = 1.000e-36 J m^2
electronic S at E0 = 5.000e-37 J m^2
INTERMEDIATE VALUES AT E0
C = 8.6963e-37 J m^2
total S = 1.500e-36 J m^2
N S = 7.500e-08 J/m
W = 2.2039e-51 J^2 m^2
N W = 1.1019e-22 J^2/m
N W/(N S)^3 = 2.6120e-01 m^2/J
W/(S E0) = 0.0735
SMALL-LOSS RESULTS
mean path = 3.0251e-07 m = 302.5 nm
variance = 3.2875e-15 m^2
sigma_R = 5.7336e-08 m = 57.3 nm
sigma_R/mean path = 0.1895
variance share from E < E0/2 = 0.3218
FULL MOMENT EQUATIONS
mean path = 3.0096e-07 m
sigma_R = 5.8576e-08 m
full/small-loss mean path = 0.9949
full/small-loss variance = 1.0437
variance identity, largest relative error = 5.8e-09
EVENT-BY-EVENT SIMULATION
number of ions = 100000
mean path = 3.0076e-07 m
sigma_R = 5.8542e-08 m
simulated/full variance = 0.9988
its standard error = 0.0043
PURELY NUCLEAR CASE, variance/mean^2
small-loss formula = 0.05510
full moment equations = 0.05831
FULL/SMALL-LOSS VARIANCE MINUS 1, with electronic drag
gamma = 0.16: 0.02021
gamma = 0.08: 0.00990
gamma = 0.04: 0.00490
gamma = 0.02: 0.00244
FIXED QUANTUM, FREE FLIGHTS
quanta = 400, quantum = 5.00e-17 J
hit cross section at E=0: 2.00e-20 m^2, doubled at E0
N = 5.0e+28 m^-3: sampled sigma_R = 1.4029e-08 m
  formula sigma_R = 1.4142e-08 m
N = 1.0e+29 m^-3: sampled sigma_R = 7.0804e-09 m
  formula sigma_R = 7.0711e-09 m
\end{verbatim}
